# On-site orbital moments and the norm deficit of smooth orbitals: test program

```python
"""
Result under test: the orbital moment inside an atomic sphere is
    L_z = sum_ij rho_ij O_ij (L_z)_ij = - sum_ij Im(rho_ij) O_ij Im(L_z)_ij ,
and smooth orbitals alone miss sum_ij rho_ij q_ij (L_z)_ij, q = O - O_smooth.
rho_ij : sum over occupied states of <psi_smooth|beta_i><beta_j|psi_smooth>
O, O_smooth : sphere overlaps of all-electron and smooth radial partial waves
Model: d shell in -Z/r with spin-orbit coupling, exchange field and a field
proportional to x^2-y^2, all within the d channel. Hartree atomic units.
The all-electron and the ultrasoft problem are diagonalized separately.
"""
import math
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy.constants import fine_structure
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh

Z = 8
R_CORE = 1.8
R_MAX = 10.0
FIELD = 0.002        # hartree / bohr^2, multiplies x^2 - y^2
EXCHANGE = 0.05      # hartree, energy -EXCHANGE * S_z
N_ELECTRONS = 2
E_REF = np.array([-Z**2 / 18, -Z**2 / 32])

# ---------- radial partial waves: u = r^3 f(r^2) ----------
X = sp.symbols("x", positive=True)
SHAPES = [sp.exp(-Z * sp.sqrt(X) / 3),
          (1 - Z * sp.sqrt(X) / 12) * sp.exp(-Z * sp.sqrt(X) / 4)]
RAW = [sp.lambdify(X, f, "numpy") for f in SHAPES]
NORM = [1 / math.sqrt(quad(lambda r, g=g: r**6 * g(r * r)**2, 0, 25,
                           epsabs=1e-13, limit=200)[0]) for g in RAW]


def taylor(expr, r0, order):
    """Taylor polynomial in (r^2 - r0^2)."""
    return Polynomial([float(sp.diff(expr, X, n).subs(X, sp.Float(r0)**2))
                       / math.factorial(n) for n in range(order + 1)])


def all_electron(n, r):
    return NORM[n] * r**3 * RAW[n](r * r)


def sphere_overlaps(rc):
    """All-electron and smooth overlap matrices within radius rc."""
    g, w = np.polynomial.legendre.leggauss(40)
    r, w = rc * (g + 1) / 2, w * rc / 2
    ae = np.array([all_electron(n, r) for n in range(2)])
    sm = np.array([NORM[n] * r**3 * taylor(SHAPES[n], rc, 3)(r*r - rc*rc)
                   for n in range(2)])
    return (ae * w) @ ae.T, (sm * w) @ sm.T


# ---------- spline basis r^3 B(r), with a break at the core radius ----------
DEG = 7
inner = np.linspace(0, R_CORE, 7)
outer = R_CORE + (R_MAX - R_CORE) * (np.arange(1, 13) / 12)**1.5
breaks = np.concatenate([inner, outer])
knots = np.concatenate([[0.0] * (DEG + 1), inner[1:-1], [R_CORE] * 4,
                        outer[:-1], [R_MAX] * (DEG + 1)])
n_spline = len(knots) - DEG - 1
gl_x, gl_w = np.polynomial.legendre.leggauss(16)
half = np.diff(breaks) / 2
r = (breaks[:-1, None] + half[:, None] * (gl_x + 1)).ravel()
w = (half[:, None] * gl_w).ravel()
spline = BSpline(knots, np.eye(n_spline), DEG)
b0, b1 = spline(r)[:, :-1], spline(r, 1)[:, :-1]
basis = r[:, None]**3 * b0
slope = r[:, None]**3 * b1 + 3 * r[:, None]**2 * b0
scale = np.sqrt(w @ basis**2)
basis, slope = basis / scale, slope / scale
inside = r < R_CORE


def radial_matrix(weight):
    return basis.T @ ((w * weight)[:, None] * basis)


overlap = radial_matrix(np.ones_like(r))
overlap_sphere = radial_matrix(inside.astype(float))
kinetic = 0.5 * slope.T @ (w[:, None] * slope) + radial_matrix(3 / r**2)
w_so, w_cf = radial_matrix(r**-3), radial_matrix(r**2)

# ---------- ultrasoft construction ----------
y = r * r - R_CORE**2
v_smooth = np.where(inside, taylor(-Z / sp.sqrt(X), R_CORE, 2)(y), -Z / r)
ae = np.array([all_electron(n, r) for n in range(2)]) * inside
sm, chi = [], []
for n in range(2):
    p = taylor(SHAPES[n], R_CORE, 3)
    sm.append(NORM[n] * r**3 * p(y) * inside)
    chi.append(NORM[n] * r**3 * inside * ((E_REF[n] - v_smooth) * p(y)
               + 7 * p.deriv()(y) + 2 * r * r * p.deriv(2)(y)))
sm, chi = np.array(sm), np.array(chi)


def deficit(weight):
    return (ae * w * weight) @ ae.T - (sm * w * weight) @ sm.T


O_ae, O_sm = (ae * w) @ ae.T, (sm * w) @ sm.T
q = O_ae - O_sm
B = (sm * w) @ chi.T
beta = np.linalg.inv(B).T @ chi
D = B + q * E_REF[None, :]
assert abs(D[0, 1] - D[1, 0]) < 1e-7 * np.abs(D).max()
D = (D + D.T) / 2
proj = basis.T @ (w[:, None] * beta.T)        # <basis|beta_i>


def augment(matrix, onsite):
    return matrix + proj @ onsite @ proj.T


h_ae = kinetic + radial_matrix(-Z / r)
h_us = augment(kinetic + radial_matrix(v_smooth), D)
s_us = augment(overlap, q)
e_ae = eigh(h_ae, overlap, eigvals_only=True)[:2]
e_us = eigh(h_us, s_us, eigvals_only=True)[:2]
assert np.allclose(e_ae, E_REF, atol=1e-6)
assert np.allclose(e_us, E_REF, atol=1e-6)    # also excludes lower ghosts

# ---------- angular matrices from the definition L = -i r x grad ----------
cx, cy, cz = sp.symbols("cx cy cz", real=True)
c15 = sp.sqrt(15 / (4 * sp.pi))
orbitals = [c15 * cx * cy, c15 * cy * cz,
            sp.sqrt(5 / (16 * sp.pi)) * (2 * cz**2 - cx**2 - cy**2),
            c15 * cx * cz, c15 * (cx**2 - cy**2) / 2]
ct, wt = np.polynomial.legendre.leggauss(8)
ph = 2 * np.pi * np.arange(16) / 16
st = np.sqrt(1 - ct**2)
px, py = np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel()
pz, wa = np.repeat(ct, 16), np.repeat(wt, 16) * 2 * np.pi / 16


def on_sphere(expr):
    return sp.lambdify((cx, cy, cz), expr, "numpy")(px, py, pz) * np.ones(128)


Y = np.array([on_sphere(f) for f in orbitals])
L = []
for a, b in [((cy, cz)), ((cz, cx)), ((cx, cy))]:
    turned = np.array([on_sphere(a * sp.diff(f, b) - b * sp.diff(f, a))
                       for f in orbitals])
    L.append(-1j * (Y * wa) @ turned.T)
A_field = (Y * wa * (px**2 - py**2)) @ Y.T
m = np.arange(-2, 3)
raising = np.diag(np.sqrt(6 - m[:-1] * (m[:-1] + 1)), -1)
ladder = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]
h = 1 / math.sqrt(2)
U = np.array([[1j*h, 0, 0, 0, -1j*h], [0, 1j*h, 0, 1j*h, 0], [0, 0, 1, 0, 0],
              [0, h, 0, -h, 0], [h, 0, 0, 0, h]])
for direct, alg in zip(L, ladder):
    assert np.allclose(direct, U.conj() @ alg @ U.T, atol=1e-12)
    assert np.allclose(direct, -direct.T, atol=1e-12)
Lz = L[2]

spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]
LS = sum(np.kron(s, l) for s, l in zip(spin, L))
SO_COEF = fine_structure**2 * Z / 2


def solve(hr, sr, so, cf):
    """Lowest levels and occupied coefficients [radial, spin, real orbital, state]."""
    H = (np.kron(hr, np.eye(10)) + SO_COEF * np.kron(so, LS)
         + FIELD * np.kron(cf, np.kron(np.eye(2), A_field))
         - EXCHANGE * np.kron(sr, np.kron(spin[2], np.eye(5))))
    H = (H + H.conj().T) / 2
    e, c = eigh(H, np.kron(sr, np.eye(10)))
    return e[:3], c[:, :N_ELECTRONS].reshape(-1, 2, 5, N_ELECTRONS)


def expectation(c, radial, angular):
    return np.einsum("asmn,ab,mk,bskn->", c.conj(), radial, angular, c,
                     optimize=True).real


lev_ae, C_ae = solve(h_ae, overlap, w_so, w_cf)
lev_us, C_us = solve(h_us, s_us, augment(w_so, deficit(r**-3)),
                     augment(w_cf, deficit(r**2)))
assert np.allclose(lev_ae, lev_us, atol=1e-5)

# ---------- occupation matrix and on-site moment ----------
amp = np.einsum("ai,asmn->ismn", proj, C_us)
rho = np.einsum("ismn,jskn->imjk", amp.conj(), amp).reshape(10, 10)


def onsite(density, radial):
    return -np.sum(density.imag * np.kron(radial, Lz).imag)


L_formula, L_smooth, L_aug = (onsite(rho, M) for M in (O_ae, O_sm, q))
L_direct = expectation(C_ae, overlap_sphere, Lz)
L_smooth_direct = expectation(C_us, overlap_sphere, Lz)
L_all = expectation(C_ae, overlap, Lz)
L_all_smooth = expectation(C_us, overlap, Lz)
norm_smooth = expectation(C_us, overlap, np.eye(5)) / N_ELECTRONS
assert abs(L_direct) > 0.05
assert abs(L_formula / L_direct - 1) < 5e-3   # finite partial-wave set
assert abs(L_smooth / L_smooth_direct - 1) < 1e-2
assert abs((L_all_smooth + L_aug) / L_all - 1) < 5e-3
assert abs(np.sum(rho.real * np.kron(O_ae, Lz))) < 1e-10
assert abs(np.sum(rho * np.kron(O_ae, Lz)) - L_formula) < 1e-10
# one dominant radial shape: fractional loss equals fractional norm deficit
assert abs(L_smooth_direct / L_direct - O_sm[0, 0] / O_ae[0, 0]) < 1e-2
assert abs(L_all_smooth / L_all - norm_smooth) < 1e-2
assert abs(L_smooth_direct) < abs(L_direct)

# ---------- two channels with opposite m: the simple law fails ----------
plus, minus = U.conj().T[4], U.conj().T[0]    # m = +2 and m = -2
va = np.kron([1 / math.sqrt(O_ae[0, 0]), 0], plus)
vb = np.kron([0, 1 / math.sqrt(O_ae[1, 1])], minus)
rho_two = np.outer(va.conj(), va) + np.outer(vb.conj(), vb)
two_true, two_smooth = onsite(rho_two, O_ae), onsite(rho_two, O_sm)
assert abs(onsite(np.outer(va.conj(), va), O_ae) - 2) < 1e-10
assert abs(two_true) < 1e-10 and abs(two_smooth) > 0.1

# ---------- output ----------
xi = SO_COEF * quad(lambda t: all_electron(0, t)**2 / t**3, 0, 25)[0]
r2 = quad(lambda t: all_electron(0, t)**2 * t**2, 0, 25)[0]
print(f"nuclear charge Z = {Z}; core radius = {R_CORE} bohr")
print(f"field coefficient = {FIELD} hartree/bohr^2")
print(f"exchange field = {EXCHANGE} hartree; electrons = {N_ELECTRONS}")
print(f"3d mean r^2 = {r2:.4f} bohr^2")
print(f"3d spin-orbit parameter = {1000*xi:.4f} millihartree")
print("all-electron 3d, 4d energies =", np.round(e_ae, 6), "hartree")
print("ultrasoft 3d, 4d energies    =", np.round(e_us, 6), "hartree")
for name, M in (("O", O_ae), ("O_smooth", O_sm), ("q", q)):
    print(f"{name}: 11, 12, 22 = {M[0,0]:.5f}, {M[0,1]:.5f}, {M[1,1]:.5f}")
print("eigenvalues of q =", np.round(np.linalg.eigvalsh(q), 5))
print("lowest 3 levels minus 3d energy, all-electron =",
      np.round(1000 * (lev_ae - E_REF[0]), 4), "millihartree")
print("lowest 3 levels minus 3d energy, ultrasoft    =",
      np.round(1000 * (lev_us - E_REF[0]), 4), "millihartree")
print(f"sphere L_z, all-electron direct = {L_direct:.5f} hbar")
print(f"sphere L_z, rho_ij formula      = {L_formula:.5f} hbar")
print(f"sphere L_z, smooth, rho_ij      = {L_smooth:.5f} hbar")
print(f"sphere L_z, smooth direct       = {L_smooth_direct:.5f} hbar")
print(f"augmentation term with q        = {L_aug:.5f} hbar")
print(f"on-site orbital magnetic moment = {-L_formula:.5f} mu_B")
print(f"smooth/true sphere moment = {L_smooth/L_formula:.5f}")
print(f"O_smooth_11/O_11          = {O_sm[0,0]/O_ae[0,0]:.5f}")
print(f"fractional sphere norm deficit q_11/O_11 = {q[0,0]/O_ae[0,0]:.5f}")
print(f"whole-space L_z, all-electron = {L_all:.5f} hbar")
print(f"whole-space L_z, smooth       = {L_all_smooth:.5f} hbar")
print(f"whole-space smooth + augmentation = {L_all_smooth+L_aug:.5f} hbar")
print(f"whole-space smooth/true ratio = {L_all_smooth/L_all:.5f}")
print(f"smooth norm per electron      = {norm_smooth:.5f}")
print(f"smooth L_z after renormalizing = {L_all_smooth/norm_smooth:.5f} hbar")
for rc in (1.0, 1.4, 1.8):
    full, soft = sphere_overlaps(rc)
    print(f"core radius {rc} bohr: 3d q_11 = {full[0,0]-soft[0,0]:.5f},"
          f" q_11/O_11 = {1-soft[0,0]/full[0,0]:.5f}")
print(f"two-channel case: true L_z = {abs(two_true):.5f} hbar,"
      f" smooth L_z = {two_smooth:.5f} hbar")
print(f"two-channel O_smooth_22/O_22 = {O_sm[1,1]/O_ae[1,1]:.5f}")
print("checks complete")
```

Printed output:

```
nuclear charge Z = 8; core radius = 1.8 bohr
field coefficient = 0.002 hartree/bohr^2
exchange field = 0.05 hartree; electrons = 2
3d mean r^2 = 1.9688 bohr^2
3d spin-orbit parameter = 0.2693 millihartree
all-electron 3d, 4d energies = [-3.555556 -2.      ] hartree
ultrasoft 3d, 4d energies    = [-3.555556 -2.      ] hartree
O: 11, 12, 22 = 0.84255, 0.25985, 0.16360
O_smooth: 11, 12, 22 = 0.51464, 0.04570, 0.03441
q: 11, 12, 22 = 0.32791, 0.21415, 0.12920
eigenvalues of q = [-0.00752  0.46463]
lowest 3 levels minus 3d energy, all-electron = [-26.3289 -26.1354 -25.0009] millihartree
lowest 3 levels minus 3d energy, ultrasoft    = [-26.3289 -26.1354 -25.0009] millihartree
sphere L_z, all-electron direct = -0.44268 hbar
sphere L_z, rho_ij formula      = -0.44264 hbar
sphere L_z, smooth, rho_ij      = -0.27028 hbar
sphere L_z, smooth direct       = -0.27030 hbar
augmentation term with q        = -0.17236 hbar
on-site orbital magnetic moment = 0.44264 mu_B
smooth/true sphere moment = 0.61061
O_smooth_11/O_11          = 0.61081
fractional sphere norm deficit q_11/O_11 = 0.38919
whole-space L_z, all-electron = -0.52537 hbar
whole-space L_z, smooth       = -0.35299 hbar
whole-space smooth + augmentation = -0.52535 hbar
whole-space smooth/true ratio = 0.67189
smooth norm per electron      = 0.67238
smooth L_z after renormalizing = -0.52499 hbar
core radius 1.0 bohr: 3d q_11 = 0.02348, q_11/O_11 = 0.08153
core radius 1.4 bohr: 3d q_11 = 0.12592, q_11/O_11 = 0.20400
core radius 1.8 bohr: 3d q_11 = 0.32791, q_11/O_11 = 0.38919
two-channel case: true L_z = 0.00000 hbar, smooth L_z = 0.80101 hbar
two-channel O_smooth_22/O_22 = 0.21030
checks complete
```
